Smoothed differentiation of retarding-field data and its broadening of ion energies

**1. Definitions and conventions**

A retarding-field analyser measures the ion current I that reaches a collector behind a grid held at voltage U. Let E be the energy of an ion's motion along the analyser axis. The ions carry one positive elementary charge e, so E in eV can be compared directly with U in V. The ion-energy flux distribution f(E) is the number of ions per area, time and energy, in cm⁻² s⁻¹ eV⁻¹. With entrance area A and an energy-independent transmission T, an ideal analyser gives

I(U) = e A T ∫_U^∞ f(E) dE.

The total flux is Γ = ∫ f dE, the full current is I₀ = eATΓ, and g = f/Γ is the normalised distribution. Raising U moves the lower limit upwards and removes ions from the integral, so

f(U) = −(1/(eAT)) dI/dU.

The minus sign makes f positive where the current falls.

The voltages are U_k = U₀ + kh, with constant step h. Each current sample carries independent noise of zero mean and standard deviation δI₀. A window holds 2m+1 samples and has half-width a = mh. The standard deviation of a single peak is σ, and "width at half maximum" means the full width.

**2. The scheme**

Around each U_k, fit a parabola to the current, with x_j = jh and j = −m,…,m:

I_{k+j} ≈ c₀ + c₁x_j + c₂x_j².

Setting the derivative of the squared misfit with respect to c₁ to zero gives

Σ x_j I_{k+j} = c₀ Σ x_j + c₁ Σ x_j² + c₂ Σ x_j³.

The sums of odd powers vanish by symmetry. The central slope is therefore the same for a straight line and a parabola:

c₁ = Σ j I_{k+j} / (h S₂),
S₂ = Σ j² = m(m+1)(2m+1)/3.

The estimate is f̂_k = −c₁/(eAT). Pairing j with −j gives a convenient form:

f̂_k = −[1/(eAT h S₂)] Σ_{j=1}^{m} j (I_{k+j} − I_{k−j}).

In pseudocode:

input I[0..N−1], h, m, e, A, T
require m ≥ 1 and N ≥ 2m+1
S2 = m(m+1)(2m+1)/3
for k = m to N−1−m:
  D = 0
  for j = 1 to m:
    D = D + j·(I[k+j] − I[k−j])
  f[k] = −D/(e·A·T·h·S2)
return f[m..N−1−m]

The first and last m points have no full window and are not returned. The scan should therefore extend at least a beyond the energies of interest on both sides.

**3. What the smoothing does to the distribution**

Write F_j for the noise-free fraction I_{k+j}/I₀. The flux fraction in one voltage cell is

p_j = F_j − F_{j+1} = ∫ g dE, taken from U_k+jh to U_k+(j+1)h.

Adding the cells above sample i gives F_i = F_m + Σ_{j=i}^{m−1} p_j. Insert this in the slope sum and exchange the order of summation:

Σ_{i=−m}^{m} i F_i = F_m Σ_{i=−m}^{m} i + Σ_{j=−m}^{m−1} p_j Σ_{i=−m}^{j} i.

The first term is zero. The last inner sum is an arithmetic series with j+m+1 terms and mean (j−m)/2:

Σ_{i=−m}^{j} i = (j+m+1)(j−m)/2 = [j(j+1) − m(m+1)]/2.

The minus sign in the estimate reverses this, so the mean of ĝ = f̂/Γ is

⟨ĝ_k⟩ = Σ_{j=−m}^{m−1} K_j p_j,
K_j = [m(m+1) − j(j+1)]/(2hS₂).

Thus K is a kernel that is constant in each cell. In the allowed range j(j+1) is at most m(m−1), so the numerator is at least 2m and K is positive. Replacing j by −j−1 reflects a cell about the centre and leaves j(j+1) unchanged, so K is even. For its area we need

Σ_{j=−m}^{m−1} [m(m+1) − j(j+1)]
= 2m²(m+1) − (S₂ − m²) + m
= m(m+1)(2m+1) − S₂ = 2S₂.

Multiplication by h/(2hS₂) gives one. On average, the estimate is the true distribution convolved with a positive, even, normalised kernel. This holds for fits of degree one or two.

The variance of K follows from the same identity. Summation by parts used only differences of F, so for any smooth F

−Σ j F(jh)/(hS₂) = ∫ K(x)[−F′(x)] dx.

Choose F = −x³/3, for which −F′ = x². With

S₄ = Σ j⁴ = m(m+1)(2m+1)(3m²+3m−1)/15,

the kernel variance is

s² = h²S₄/(3S₂) = h²(3m²+3m−1)/15.

Convolution with a kernel of zero mean leaves the mean energy unchanged and adds variances. By linearity, each component of a bimodal distribution gains s², and so does the whole distribution.

For many points per window, j(j+1) → x²/h² and S₂ → 2m³/3. Then

K(x) → [3/(4a)](1 − x²/a²) for |x| < a,
s² → a²/5.

The opposite limit, m = 1, has s² = h²/3. This is the variance of a box of half-width h, which is the kernel of the central difference. Even the shortest window broadens.

If g is linear throughout the window, the even kernel returns its central value without bias. Smoothing error comes from curvature and from edges inside the window. A smooth plateau can thus be recovered well by a window that would spoil a narrow peak.

**4. Noise and the best window**

Independent errors add in variance:

Var(ĝ) = δ² Σ j²/(h²S₂²) = δ²/(h²S₂).

For large m this becomes 3δ²h/(2a³), so the noise amplitude falls as a^(−3/2) at fixed h and δ. A finer step at fixed a also reduces it if δ stays fixed. If the total scan time is fixed and the noise is white, however, the dwell per point is proportional to h and δ² to 1/h. The product δ²h is then constant, and a finer step brings no gain in this limit.

For the bias, expand g about the window centre. The linear term vanishes because K is even:

⟨ĝ⟩ − g ≈ (s²/2) g″ ≈ (a²/10) g″.

This needs a window short compared with the scale on which g″ changes. Let L be the energy range over which the error is judged, and let B = ∫(g″)² dE. The integrated squared error is

Q(a) ≈ a⁴B/100 + 3δ²hL/(2a³).

Setting its derivative to zero gives

a³B/25 = 9δ²hL/(2a⁴),
a⁷ = 112.5 δ²hL/B.

The first term of Q rises with a and the second falls, and both are convex, so this is the minimum.

B depends on the unknown answer, so a pilot estimate of the peak width is needed. For one unit-area Gaussian, with z = (E−E₀)/σ,

B₁ = [1/(2πσ⁵)] ∫(z²−1)² exp(−z²) dz
= [1/(2πσ⁵)] √π(3/4 − 1 + 1)
= 3/(8√π σ⁵).

Well-separated peaks contribute B₁ times their squared flux fractions. The optimum a then scales as σ^(5/7) at fixed noise, step, range and flux fractions. It minimises total squared error over the chosen range, which is a different aim from keeping the width faithful. If the width is to be read from the curve without correction, a smaller window is justified at the price of noise. A width corrected as in section 5 need not gain from a smaller window.

**5. A known bimodal distribution**

The test distribution has two Gaussian peaks at 42 and 58 eV, each with σ = 1 eV, holding 0.6 and 0.4 of the flux. The total flux is 10¹⁵ cm⁻² s⁻¹, A = 0.5 cm² and T = 0.05. The scan runs from 0 to 100 V with h = 0.25 V, and δ = 0.02. Hence

I₀ = (1.602×10⁻¹⁹ C)(10¹⁵ cm⁻² s⁻¹)(0.5 cm²)(0.05) = 4.005 μA,

and the noise of one sample is 80.1 nA. With L = 40.25 eV (the samples from 30 to 70 eV),

B = 0.2116(0.6² + 0.4²) eV⁻⁵ = 0.110 eV⁻⁵,
a⁷ = 112.5(0.02²)(0.25)(40.25)/0.110 V⁷ = 4.12 V⁷,
a = 1.22 V.

Among whole numbers m from 1 to 15, 3000 simulated records gave the smallest mean squared error at m = 5, or a = 1.25 V. There S₂ = 110, and the noise formula gives

0.02/(0.25√110) = 0.00763 eV⁻¹.

Multiplied by Γ, this is 0.0763×10¹⁴ cm⁻² s⁻¹ eV⁻¹, which agrees with the simulated value to the printed digits. Below, heights and noise are in units of 10¹⁴ cm⁻² s⁻¹ eV⁻¹.

The total root-mean-square error at m = 5 is 0.113. Subtracting the noise in quadrature leaves a smoothing error of √(0.113² − 0.0763²) = 0.083, so bias and noise are of similar size. Near the peak centre bias dominates. The true height is 2.394 and the mean recovered height is 2.024, a loss of 15%. One record gave 1.947 at 42 eV, about one noise standard deviation below that mean. Averaging many records would remove the second deviation but not the first.

The noise-free width of the larger peak shows how the window acts. The "variance rule" assumes that the smoothed peak is still Gaussian:

width at half maximum = 2.355 √(σ² + s²).

The unsmoothed width is 2.355 eV. With h and σ fixed, the results are:

m = 1: width 2.376 eV, rule 2.379 eV, noise 0.566
m = 5: width 2.800 eV, rule 2.757 eV, noise 0.076
m = 10: width 3.952 eV, rule 3.626 eV, noise 0.029
m = 20: width 7.188 eV, rule 5.885 eV, noise 0.011

At the best window the peak is 19% too wide. At m = 20 it is three times as wide as the true peak, and the rule falls well short. The variance still adds correctly; the Gaussian conversion from variance to width has failed. When a is much larger than σ, the peak takes the shape of the kernel. Its half-height points satisfy 1 − x²/a² = 1/2, so the width tends to √2 a. For a = 5 V this is 7.07 eV, close to the measured 7.188 eV.

For moderate smoothing a fitted width can be corrected by

σ_corrected² = σ_fit² − s².

Two Gaussians with a common width were fitted to 100 of the noisy curves at m = 5. The mean fitted σ was 1.183 eV. Since s = 0.609 eV,

σ_corrected = √(1.183² − 0.609²) eV = 1.014 eV.

This removes most of the error. The remaining 1.4% is about three standard errors of the mean, given a scatter of 0.040 eV per record. Noise is not the main cause: the same fit to the noise-free smoothed curve gives 1.013 eV after correction. A Gaussian kernel would leave no error in that noise-free fit, so the kernel's non-Gaussian shape accounts for most of the difference. The correction gets worse as the window widens: noise-free fits give a corrected σ of 1.11 eV at m = 10 and 1.54 eV at m = 20. The subtraction corrects a fitted parameter; it does not restore lost detail in the curve.

**6. A false third peak**

Wide windows can do worse than merge two peaks. Take very sharp peaks at x = 0 and x = Δ with flux fractions w and 1−w, where w ≥ 1/2. In the many-point limit each becomes a parabola of half-width a. Where the parabolas overlap, for Δ−a < x < a, the mean estimate is

ĝ(x) = [3/(4a)] {w(1−x²/a²) + (1−w)[1−(x−Δ)²/a²]}.

Its slope is

ĝ′(x) = −[3/(2a³)] [wx + (1−w)(x−Δ)]
= −[3/(2a³)] [x − (1−w)Δ].

There is a maximum at x = (1−w)Δ, the flux-weighted mean energy, provided that this point lies in the overlap. The condition Δ−a < (1−w)Δ gives a > wΔ. The other condition, (1−w)Δ < a, then follows because w ≥ 1/2. The two original maxima remain as long as neither parabola reaches the other's centre, which requires a < Δ. Three maxima therefore occur for

wΔ < a < Δ.

Two equal peaks give Δ/2 < a < Δ. For a > Δ only the central maximum remains.

The false peak can even be the tallest. At its centre the curly bracket equals

1 − w(1−w)²Δ²/a² − (1−w)w²Δ²/a² = 1 − w(1−w)Δ²/a².

It exceeds the larger original peak, whose bracket is w, when

(1−w)(1 − wΔ²/a²) > 0, or a > √w Δ.

For this kernel the rise begins at its edge. At x = Δ−a the second parabola starts with a nonzero slope, which can turn a falling curve into a rising one. A finite peak width spreads this sudden change of slope and, in the examples below, narrows the range of a that gives three maxima. A sloping edge is not essential, however. For two equal sharp peaks, a kernel proportional to (1 − x²/a²)², whose slope vanishes at its edge, also gives three maxima, but only for a between about 0.87Δ and Δ.

Here wΔ = 0.6×16 = 9.6 V and Δ = 16 V. Nearly sharp peaks with σ = 0.1 eV gave three maxima from a = 9.90 to 15.55 V. The example, with σ = 1 eV, gave them from 11.25 to 13.25 V.

At a = 12.25 V, a window of 99 points, the noise-free curve has maxima at 42.00, 48.50 and 58.00 eV with heights 0.361, 0.359 and 0.241. The minima between them have heights 0.345 and 0.235. The central maximum lies within one voltage step of the weighted mean, 48.40 eV. The true distribution has almost no ions there, since 48.5 eV is more than six σ from either peak.

The noise at this window is only 0.0028. In all 3000 noisy records the estimate at 48.50 eV stood above the estimates at both minima. A smooth, repeatable curve is therefore no proof that its peaks are real. The test is to shorten the window substantially: for two sharp peaks, the false one disappears once a falls below wΔ. Halving the window is always enough in that case, because a < Δ and w ≥ 1/2. A small change may not be: in the example, the false peak is still there at a = 11.25 V.

**7. Cost, stability and failure modes**

The direct scheme needs m multiplications for each of N−2m output points. For N = 401 and m = 5 that is 1955. For long records, running sums make the cost per point independent of m. Let P_k = Σ I_{k+j} and D_k = Σ j I_{k+j}, with j from −m to m. Shifting the index by one gives

D_{k+1} = D_k − P_k + (m+1)I_{k−m} + m I_{k+m+1},
P_{k+1} = P_k − I_{k−m} + I_{k+m+1}.

An error ε in P is passed to D at every step and grows there as ε times the number of steps. The sums should be recomputed directly at intervals. The direct form has no such accumulation.

A constant current offset cancels in each difference. A drift that adds bU to the current does not: it adds −b/(eAT) to every f̂. A region of the scan known to hold no ions reveals this as a nonzero baseline.

Negative estimates are possible because noise can make the measured current rise with U. Setting them to zero biases the mean upwards, so they should be kept for fitting and averaging. Estimates with overlapping windows share samples, and their errors are in general correlated. A fit that treats them as independent can report wrong uncertainties.

Uneven voltage steps break the symmetry that removed the odd sums. The local least-squares problem must then be solved with the actual voltages.

**8. The model beside a real analyser**

The parameters are illustrative values, not measurements, chosen with a low-pressure HCl plasma above an rf-biased electrode in mind, as used for directional etching. HCl enters only through the ion mass of 36 u, used in the space-charge estimate below. The distribution is synthetic. If the ion energy instead varied with the rf phase φ as E = Ē + (Δ/2) sin φ, with ions spread evenly over φ, there would also be ions between the peaks, which two narrow Gaussians do not provide. The false peak is then much harder to produce. With Δ = 16 eV and a Gaussian blur of σ = 0.1 eV, three maxima appear only in a narrow range of a, roughly 8.1 to 8.5 V. With a blur of σ = 1 eV, none were found for a from 4 to 20 V. The 2% noise stands for pickup and electronics, taken as independent from sample to sample; periodic pickup would not follow the noise formula. For comparison, the shot noise of the full current in a 10 ms dwell is only 2×10⁻⁶ of that current.

The largest neglected energy shift estimated here comes from the grid holes, where the potential sags below U. For isolated, uniformly lit holes of radius 5 μm, with neighbours at −60 V across 0.3 mm gaps, the mean sag at U = 50 V is 0.78 V, with a spread of 0.28 V. Ions then appear about 0.8 eV too energetic, and a 1 eV peak broadens to √(1² + 0.28²) = 1.04 eV before any smoothing. If closely spaced holes fill half the grid area, the mean sag rises to about 0.9 V. A deliberately high estimate of the space-charge potential, which gives every ion in the gap an energy of only 1 eV, is 0.18 V. At 2 mTorr and 300 K, with an assumed cross-section of 5×10⁻¹⁵ cm² and a 1 mm path, about 3% of the ions collide inside the analyser. Transverse motion at 500 K holds 0.04 eV on average, which the axial measurement misses. Secondary electrons and rf voltages on the grids were not estimated and can matter in a real instrument.

For etching, the danger is a wrong reading of the ion energies. If a process needs ions above one threshold and below another, smoothing can place apparent flux outside that range, or invent a group of ions inside it. A reported distribution should therefore state h, m and s, and, where the step and noise allow, show the result for a window no more than half as wide. The numerical output below gives the remaining values.

Values computed for the example and the checks

```
Peak energies: 42.0, 58.0 eV; each sigma 1.00 eV
Flux fractions: 0.60, 0.40; total 1.0e+15 cm^-2 s^-1
Entrance area 0.50 cm^2; total transmission 0.050
Scan 0 to 100 V; step 0.25 V; samples 401
Full current 4.005 uA; noise 80.1 nA
True larger peak height 2.394 1e14 cm^-2 s^-1 eV^-1
True peak full width at half maximum 2.355 eV
Simulated records 3000; error range length 40.25 eV
Curvature integral B 0.1100 eV^-5
Best half-window from simulation: m = 5, a = 1.25 V
Best half-window from seventh-root law: a = 1.224 V
Root mean square error at best window 0.113 1e14 cm^-2 s^-1 eV^-1
Noise there, simulated 0.0763, formula 0.0763 1e14 cm^-2 s^-1 eV^-1
One record at 42 eV: recovered 1.947 1e14 cm^-2 s^-1 eV^-1
Expected smoothed value at 42 eV 2.024 1e14 cm^-2 s^-1 eV^-1
m=1: a 0.25 V, s 0.144 eV, noise 0.5657 1e14 cm^-2 s^-1 eV^-1
  half-max width 2.376 eV, variance rule 2.379 eV, height 2.369 1e14 cm^-2 s^-1 eV^-1
m=5: a 1.25 V, s 0.609 eV, noise 0.0763 1e14 cm^-2 s^-1 eV^-1
  half-max width 2.800 eV, variance rule 2.757 eV, height 2.024 1e14 cm^-2 s^-1 eV^-1
m=10: a 2.50 V, s 1.171 eV, noise 0.0288 1e14 cm^-2 s^-1 eV^-1
  half-max width 3.952 eV, variance rule 3.626 eV, height 1.471 1e14 cm^-2 s^-1 eV^-1
m=20: a 5.00 V, s 2.290 eV, noise 0.0106 1e14 cm^-2 s^-1 eV^-1
  half-max width 7.188 eV, variance rule 5.885 eV, height 0.845 1e14 cm^-2 s^-1 eV^-1
Mean fitted sigma 1.183 eV; scatter per record 0.040 eV (100 fits)
Sigma after subtracting kernel variance 1.014 eV
Sharp-peak limits for false peak: a = 9.60 to 16.00 V
Nearly sharp peaks (sigma 0.1 eV): a = 9.90 to 15.55 V
Example peaks: a = 11.25 to 13.25 V
False-peak example: m = 49, a = 12.25 V, points 99
  maximum at 42.00 eV, height 0.3613 1e14 cm^-2 s^-1 eV^-1
  maximum at 48.50 eV, height 0.3590 1e14 cm^-2 s^-1 eV^-1
  maximum at 58.00 eV, height 0.2409 1e14 cm^-2 s^-1 eV^-1
  minimum at 45.50 eV, height 0.3448 1e14 cm^-2 s^-1 eV^-1
  minimum at 55.50 eV, height 0.2346 1e14 cm^-2 s^-1 eV^-1
Flux-weighted mean energy 48.40 eV
Noise at this window 0.0028 1e14 cm^-2 s^-1 eV^-1
Records with centre above both dips 100.0 percent
Grid gap 0.30 mm; hole radius 5.0 um; neighbour bias -60 V
Transmission before retarding grid 0.10; ion mass 36 u
Space-charge potential, high estimate 0.176 V
Hole-field sag at 50 V: mean shift 0.778 V, spread 0.275 V
Gas 2.0 mTorr, 300 K; cross-section 5e-15 cm^2; path 1 mm
Ions colliding inside analyser 3.17 percent
Mean transverse ion energy at 500 K 0.043 eV
Shot noise / full current for 10 ms dwell 2.00e-06
```
